Charge-Controlled Populations of a Bistable Carbon Pair in Silicon

A simulation of an irradiated silicon diode needs a trap list. For a carbon pair with two atomic configurations, A and B, one must decide how to divide the pair concentration between two sets of energy levels. The equilibrium Fermi level at the temperature of use gives one division. The charge held by the pair while the diode was cooled may give a very different one. The calculation below supplies the equilibrium division by two routes, and the second route also gives the division left after cooling.

**What the levels determine**

Each configuration X = A or B can have charge number q = +1, 0 or −1. Let E_X(q) be its energy, with an electron removed to the valence-band edge counted at energy zero. The Fermi level μ is measured from the same edge. If the removed electron sits at the Fermi level instead, the energy that decides stability is

G_X(q) = E_X(q) + qμ.

The donor level d_X is the value of μ at which the positive and neutral states have equal G, and the acceptor level a_X is the value at which the negative and neutral states do:

E_X(+) + d_X = E_X(0), so E_X(+) = E_X(0) − d_X,
E_X(−) − a_X = E_X(0), so E_X(−) = E_X(0) + a_X.

Let Δ_q = E_B(q) − E_A(q). Subtracting the relations for A from those for B gives

Δ_+ = Δ_0 + d_A − d_B,
Δ_− = Δ_0 + a_B − a_A.

The four levels therefore fix how the energy difference between the configurations changes with charge. They do not fix the difference itself: raising all three energies of B by the same amount leaves every level in place and changes the populations. One more quantity is needed, the neutral offset Δ_0.

The example uses rough typical levels for the pair of one interstitial and one substitutional carbon atom. With E_v and E_c the band edges and a gap of 1.17 eV, they are

A: donor at E_v + 0.09 eV, acceptor at E_c − 0.17 eV,
B: donor at E_v + 0.05 eV, acceptor at E_c − 0.11 eV,
Δ_0 = −0.02 eV.

The cycles then give

Δ_+ = −0.02 + 0.09 − 0.05 = +0.02 eV,
Δ_− = −0.02 + (1.17 − 0.11) − (1.17 − 0.17) = +0.04 eV.

B is lower when the pair is neutral, and A is lower when it carries either charge. This change of sign is what lets charge select the configuration.

**First derivation: counting states in equilibrium**

Take the pairs to be dilute enough not to interact. One pair exchanges energy and electrons with the crystal, which acts as a large bath at temperature T. When the pair is in state (X, q), it has taken energy E_X(q) and −q electrons from the bath. The bath entropy S_bath obeys ∂S_bath/∂U = 1/T and ∂S_bath/∂N = −μ/T, with U its energy and N its electron number. To first order in these small exchanges it changes by

δS_bath = −E_X(q)/T − qμ/T.

The number of bath states is multiplied by exp(δS_bath/k), where k is the Boltzmann constant. With g_q internal states of the pair, the statistical weight is

w_X(q) = g_q exp{−[E_X(q) + qμ]/kT}.

The neutral pair is taken as a spin singlet, g_0 = 1, and each charged pair as a spin doublet, g_+ = g_− = 2. Orientation counts and vibrational entropies are taken equal in A and B, so they cancel from the ratio.

Inserting the level relations and taking out the neutral factor gives

w_X(q) = exp[−E_X(0)/kT] s_X(q),

s_X(+) = g_+ exp[(d_X − μ)/kT],
s_X(0) = g_0,
s_X(−) = g_− exp[(μ − a_X)/kT].

Let S_X be the sum of s_X(q) over the three charges. The population n_X is proportional to exp[−E_X(0)/kT] S_X, so

R = n_B/n_A = exp(−Δ_0/kT) S_B/S_A,
f_B = n_B/(n_A + n_B) = R/(1 + R).

This is the required result. Three limits show its content. When the neutral term dominates both sums, R = exp(−Δ_0/kT). When the positive term dominates both,

R = exp[−(Δ_0 + d_A − d_B)/kT] = exp(−Δ_+/kT).

When the negative term dominates both,

R = exp[−(Δ_0 + a_B − a_A)/kT] = exp(−Δ_−/kT).

At 100 K the full formula gives f_B = 0.093 for μ = E_v + 0.03 eV, 0.911 at midgap, and 0.0096 for μ = E_c − 0.05 eV.

The movement between these limits follows from a derivative. Since ∂s_X(q)/∂μ = −q s_X(q)/kT,

∂ln S_X/∂μ = −Q_X/kT, with Q_X = Σ_q q s_X(q)/S_X,

where Q_X is the mean charge number of configuration X. Therefore

∂ln R/∂μ = (Q_A − Q_B)/kT.

The balance responds to the Fermi level where the two configurations hold different mean charges. When both are neutral, moving μ through the middle of the gap does nothing.

At low temperature the change of favoured configuration takes place near two values of μ. On the valence-band side the competitors are positive A and neutral B. Equal weights require

2 exp[(d_A − μ)/kT] = exp(−Δ_0/kT),

and taking logarithms gives

μ = d_A + Δ_0 + kT ln 2.

On the conduction-band side negative A competes with neutral B:

2 exp[(μ − a_A)/kT] = exp(−Δ_0/kT),
μ = a_A − Δ_0 − kT ln 2.

These forms hold when neutral A and charged B have negligible weight at the crossings, which requires −Δ_0, Δ_+ and Δ_− all to be positive and well above kT. Solving R = 1 numerically at 30 K puts the crossings at E_v + 0.0718 eV and E_c − 0.1518 eV. Without the small spin term they would lie at E_v + 0.07 eV and E_c − 0.15 eV. Neither is a level of A or B alone, because the charge and the configuration change together.

**Second derivation: balancing rates**

The same ratio can be found from transitions, starting with the charge inside one configuration. Let c_ε be the rate at which a neutral pair captures an electron from an occupied band state of energy ε. For a non-degenerate band the total capture rate is

C = Σ_ε c_ε exp[−(ε − μ)/kT].

Emission is the reverse process. The lattice must supply the energy ε − a_X, and microscopic reversibility relates the two directions state by state. The emission rate is

M = (g_0/g_−) Σ_ε c_ε exp[−(ε − a_X)/kT].

The spin factor appears because equal rates between individual states must be summed over final states and averaged over initial ones. Dividing cancels the unknown sum over c_ε:

C/M = (g_−/g_0) exp[(μ − a_X)/kT] = s_X(−)/s_X(0).

The same argument for holes gives s_X(+)/s_X(0) for the positive state. Charge exchange with carriers at one Fermi level thus produces the fractions

P_X(q) = s_X(q)/S_X.

Now let k_AB(q) and k_BA(q) be the rates of conversion from A to B and back at fixed charge. Their equilibrium balance within one charge state requires

k_AB(q)/k_BA(q) = exp(−Δ_q/kT).

If charge exchange is much faster than conversion, each configuration keeps the fractions P_X(q) while its total population changes slowly. The six populations then reduce to two:

dn_B/dt = K_AB n_A − K_BA n_B,
K_AB = Σ_q P_A(q) k_AB(q),
K_BA = Σ_q P_B(q) k_BA(q).

The energy cycles give, for each charge,

s_A(q) exp(−Δ_q/kT) = exp(−Δ_0/kT) s_B(q).

For q = +1, for example, the exponent on the left is d_A − μ − Δ_0 − d_A + d_B, divided by kT. The level d_A cancels and leaves d_B − μ − Δ_0. Multiplying the identity by k_BA(q) and summing over charge gives

S_A K_AB = exp(−Δ_0/kT) S_B K_BA.

In the steady state n_B/n_A = K_AB/K_BA, and hence

n_B/n_A = exp(−Δ_0/kT) S_B/S_A,

as before. The barriers have cancelled from the ratio, but they still set the time needed to reach it.

The example takes the rate from the upper to the lower configuration as ν exp(−E_q/kT), with ν = 10¹³ s⁻¹ and illustrative barriers E_+ = E_0 = 0.15 eV and E_− = 0.20 eV. The opposite rate has the extra factor exp(−|Δ_q|/kT). At 100 K and μ = E_c − 0.13 eV, the two-state relaxation rate K_AB + K_BA is 2.41 × 10⁴ s⁻¹. The full six-state rate matrix can be diagonalized for comparison. If energetically downhill charge exchange has a rate of 10⁹ s⁻¹, its slowest nonzero relaxation rate is also 2.41 × 10⁴ s⁻¹. If that exchange rate is 10 s⁻¹, the slowest rate is 2.8 s⁻¹, and the two-state description fails.

**Cooling in one charge state**

The rate picture can be continued to the point where conversion stops. Hold q fixed and write Δ = |Δ_q| and E = E_q. Let m be the fraction in the upper, minority configuration. With k_d = ν exp(−E/kT),

dm/dt = k_d exp(−Δ/kT)(1 − m) − k_d m.

For exp(−Δ/kT) ≪ 1 near freezing, m is small too, and to leading order

dm/dt = k_d [exp(−Δ/kT) − m].

Cool at a constant rate r, so that dT/dt = −r. Let u be the expected number of downhill conversions still to come for a pair kept in the upper configuration:

u = (1/r) ∫₀ᵀ k_d(T′) dT′.

Then du/dt = −k_d, and the rate equation becomes

dm/du = m − exp(−Δ/kT),
d(m e^(−u))/du = −e^(−u) exp(−Δ/kT).

Cooling starts warm, where u is very large, and ends at u = 0. Integration between these ends gives the final fraction

m_f = ∫₀^∞ e^(−u) exp[−Δ/kT(u)] du.

To evaluate u, note that

d[T² exp(−E/kT)]/dT = [(E + 2kT)/k] exp(−E/kT).

Since E + 2kT varies slowly, dividing by it gives, with a relative error of order (kT/E)²,

u = νkT² exp(−E/kT)/[r(E + 2kT)].

Define the freezing temperature T_f by u = 1:

ν exp(−E/kT_f) = r(E + 2kT_f)/(kT_f²).

Near T_f, differentiating ln u with respect to 1/kT gives −(E + 2kT_f) to the same order. Hence

1/kT = 1/kT_f − ln u/(E + 2kT_f),
exp(−Δ/kT) = exp(−Δ/kT_f) u^η, with η = Δ/(E + 2kT_f).

The remaining integral of e^(−u) u^η is the gamma function Γ(1 + η), so

m_f = Γ(1 + η) exp(−Δ/kT_f).

Changing r at u = 1 shifts 1/kT_f by −δ(ln r)/(E + 2kT_f). The minority fraction therefore varies approximately as r^η. Slower cooling gives a purer preparation, but with a small power.

**Three preparations of a diode**

Take r = 0.1 K/s. For the neutral pair the freezing condition gives T_f = 53.3 K and kT_f = 4.592 meV. Both sides of the condition are then 0.065 s⁻¹. The remaining steps are

η = 0.02/(0.15 + 0.0092) = 0.126,
m_f = 0.941 exp(−20/4.592) = 0.0121.

Here the minority is A, so f_B = 0.988. Numerical integration of the rate equation from 120 K to 30 K, without the small-m approximation, also gives 0.988.

For the negative pair, T_f = 70.5 K and kT_f = 6.072 meV. Then

η = 0.04/(0.20 + 0.0121) = 0.189,
m_f = 0.921 exp(−40/6.072) = 0.00127.

The minority is now B, so f_B = 0.00127. The higher barrier freezes this state at a higher temperature, but the larger energy difference still makes it the purer preparation.

These charge states can be set in a diode doped to 10¹⁵ cm⁻³. Reverse bias, applied at 90 K or above so that the pair can emit its carriers well before conversion freezes, removes the free carriers and leaves the pair neutral through most of the depleted region. At 10 V the exception is roughly the tenth of its width next to the undepleted n-type material, where the bands are bent too little and the pair stays negative. The current must also be small enough that pairs rarely capture carriers from it. Cooling under these conditions gives the B-rich value 0.988 in the rest of the region. At zero bias in n-type material the pair is negative. The Fermi level is found from charge neutrality, with dopants 0.045 eV from the band edge, dopant spin factors of 2 for donors and 4 for acceptors, and density-of-states masses of 1.1 and 0.8 electron masses for electrons and holes. At 70.5 K it lies 0.052 eV below E_c, and both configurations have mean charge −1.000. Integration with all charge states included gives f_B = 0.00127, the single-charge value.

In p-type material at zero bias the single-charge value would be 0.0119, but the integration with all charge states gives 0.0131. At 53.3 K the Fermi level is 0.0425 eV above E_v. A then has mean charge +1.000 and B only +0.910, because the donor level of B is close to μ. With A wholly positive, S_B is larger than its positive term by a factor of 1/0.910, which raises R by about 10% over exp(−Δ_+/kT). The frozen fraction rises by about the same amount.

In an n-type diode the amount of B can be read through its acceptor level, provided that negative B emits its electron before it converts to A. With capture cross-section σ = 10⁻¹⁵ cm², thermal speed v = (3kT/m_e)^(1/2) for the free-electron mass m_e, and conduction-band effective density N_c, the emission rate of negative B is

(1/2)σvN_c exp(−0.11 eV/kT).

At 55 K this corresponds to 2.1 s in zero field. In the field of a depleted region tunnelling makes the emission faster, strongly so near the peak field. Conversion of negative B to negative A takes 2.1 × 10⁵ s at the same temperature. With this barrier a B-rich diode can be filled with electrons and its emission recorded before the charge erases the preparation. The margin rests on E_− = 0.20 eV. If E_− were 0.15 eV, the conversion would take 5.6 s, and about 28% of the filled B would turn into A before emitting. The neutral pair is already mobile at this temperature, with A converting to B in 5.6 s. Time spent at 55 K under bias before the first filling therefore moves the B fraction from its frozen value of 0.988 towards the neutral equilibrium value of 0.986. Filling changes this. The acceptor level of A is 0.06 eV deeper, so in zero field A keeps its electron exp(0.06 eV/kT) times longer than B, which is about a week. Neutral B that converts to A between fillings is then trapped as negative A by the next one. In zero field, with E_− = 0.20 eV and bias periods from ten seconds to a few hours, each filling costs between 1 and 1.5% of the B population, so the preparation should be read in the first few fillings.

**What the model leaves out**

The levels are rough values for the real carbon pair. The barriers are model choices of the right size, and in the real pair their order among the charge states may differ. With E_+ = 0.21 eV and E_− = 0.15 eV, the zero-bias B fractions become 0.030 in p-type and 0.00015 in n-type material, and each filling at 55 K costs about 28% of the B population. The neutral preparation depends strongly on the small offset. At the neutral freezing temperature an error of 5 meV in Δ_0 changes the odds n_B/n_A by a factor of 2.97. If B were favoured by 15 meV instead of 20 meV, the reverse-bias fraction would fall from 0.988 to about 0.965. Unequal orientation counts, which a real pair may have, enter in the same way: a count ratio of 3 changes the equilibrium odds by a factor of 3, and the frozen odds by a similar factor that depends on how the counts enter the conversion rates.

Other effects are smaller for these settings. At 10 V reverse bias the peak field is 0.056 MV/cm, from (2eN_dV/ε)^(1/2) with doping N_d, elementary charge e, bias V and permittivity ε of 11.7 times the vacuum value. The built-in voltage, about a tenth of V, is neglected. If conversion moved one elementary charge by 0.1 nm along this field, the energy would shift by 0.56 meV and the odds by a factor of 1.13. Including 10¹³ cm⁻³ of charged pairs in the neutrality condition raises the p-type B fraction by 0.4% of its value and leaves the n-type fraction unchanged to 0.01%.

Tunnelling is a more serious restriction. For a parabolic barrier top of frequency ν_b, the transmission at energy y kT above the top is 1/[1 + exp(−λy)], with λ = 2πkT/(hν_b) and h the Planck constant. Averaging it over thermal energies multiplies the classical rate by

∫ e^(−y)/[1 + exp(−λy)] dy = x/sin x, with x = π/λ = hν_b/(2kT),

where y runs from −∞ to ∞. The integral diverges at x = π, which at 53.3 K means ν_b = 7.0 THz. For ν_b = 3 THz the rate rises by a factor of 1.38. Since u depends on the ratio of rate to r, the minority fraction is multiplied by 1.38^(−0.126) = 0.96. The attempt frequency used here, 10¹³ s⁻¹, describes the well and not the barrier top. At 53.3 K its quantum hν is nine times kT, so the well itself is not classical, and the barriers must be read as effective values that already include its zero-point energy. If they were measured from the bottom of the well, the rate at 53.3 K would rise by a further factor sinh(x₀)/x₀ ≈ 10, with x₀ = hν/(2kT), and the minority fraction would be multiplied by about 0.67 instead of 0.96. If the barrier top were equally stiff, the classical freezing law would not apply.

**What each derivation assumes**

The counting derivation assumes one temperature, one Fermi level and enough time for every state to be reached. It needs no barriers, cross-sections or ordering of rates. For that reason it cannot say whether a diode at 50 K has reached the ratio it predicts.

The rate derivation assumes reversible transitions, non-degenerate carriers and, for its two-state equation, fast charge exchange. The last assumption concerns the approach to equilibrium. With all rates balanced at one Fermi level, the equilibrium weights make the net flow between every connected pair of states vanish, whether exchange is fast or slow.

The two routes part when the charge is imposed. A depleted region has no single Fermi level for electrons and holes, so the equilibrium formula with a Fermi level for the whole diode does not apply there. The rate equation still does, with the neutral conversion rates in place of the charge averages. For the trap list, this means using the equilibrium ratio when conversion is fast on the time scale of use (in a depleted region where carrier capture is negligible, the neutral ratio exp(−Δ_0/kT)), and the frozen fraction for the charge held during cooling when it is slow.
